# Capacitance of a Dielectric Film with One Weakly Rough Metal Electrode: a program that tests the result

```python
"""Capacitance of a dielectric film with one flat and one weakly rough electrode.

Result under test (relative gain over the flat film of equal mean thickness):
    gain = (1/d) * integral d2q/(2 pi)^2 S(q) q coth(q d)
d: mean thickness, h(x,y): height of the rough electrode about its mean plane,
S(q): power spectrum of h, normalised so that its integral d2q/(2 pi)^2 is
sigma^2, xi: correlation length. Lengths are in nm unless stated otherwise.

Independent road: Laplace's equation is solved without expanding in h. Harmonic
functions obeying the flat-electrode condition are fitted to the condition on the
actual rough surface; the misfit is then measured at other points.
An optional length ell describes field penetration into both metals:
potential + ell * (outward normal derivative) = electrode potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_triangular
from scipy.special import j0


def weight(q, d):
    return q / np.tanh(q * d)


def harmonic_basis(points, z, waves, d, ell):
    """Values and x, y, z derivatives of all basis functions at (points, z)."""
    q = np.hypot(waves[:, 0], waves[:, 1])
    zero = q == 0
    qs = np.where(zero, 1.0, q)
    zz = z[:, None]
    sh, ch = np.sinh(qs * zz), np.cosh(qs * zz)
    norm = np.sinh(qs * d) + qs * ell * np.cosh(qs * d)
    f = (sh + qs * ell * ch) / norm
    fz = qs * (ch + qs * ell * sh) / norm
    f[:, zero] = zz + ell
    fz[:, zero] = 1.0
    phase = np.exp(1j * points @ waves.T)
    val = phase * f
    return val, 1j * waves[:, 0] * val, 1j * waves[:, 1] * val, phase * fz


def solve_film(surface, points, check_points, waves, d, ell=0.0):
    """Unit voltage. Returns mean field at flat plate, misfit, surface field."""
    def boundary_rows(pts):
        h, hx, hy = surface(pts)
        val, vx, vy, vz = harmonic_basis(pts, d + h, waves, d, ell)
        rows = val
        if ell > 0:
            slope = np.sqrt(1 + hx**2 + hy**2)[:, None]
            rows = val + ell * (vz - hx[:, None]*vx - hy[:, None]*vy) / slope
        return rows, (vx, vy, vz)

    rows, grads = boundary_rows(points)
    qmat, rmat = np.linalg.qr(rows)
    coef = solve_triangular(rmat, qmat.conj().T @ np.ones(len(points)))
    check_rows, _ = boundary_rows(check_points)
    misfit = np.max(np.abs(check_rows @ coef - 1))
    field = np.sqrt(sum((g @ coef).real**2 for g in grads))
    i0 = int(np.argmin(np.hypot(waves[:, 0], waves[:, 1])))
    return coef[i0].real, misfit, field


rng = np.random.default_rng(7)

# ---- Cosine profiles: coefficient of amplitude^2 at zero amplitude ----------


def cosine_coefficient(q, d, amp, ell=0.0):
    x = np.arange(40) * 2 * np.pi / q / 40
    pts = np.column_stack([x, 0 * x])
    xc = rng.uniform(0, 2 * np.pi / q, 50)
    chk = np.column_stack([xc, 0 * xc])
    n = np.arange(-8, 9)
    waves = np.column_stack([n * q, 0.0 * n])
    ratios = []
    for a in (amp, amp / 2):
        def surf(p, a=a):
            return (a*np.cos(q*p[:, 0]), -a*q*np.sin(q*p[:, 0]), 0*p[:, 0])
        e0, misfit, _ = solve_film(surf, pts, chk, waves, d, ell)
        assert misfit < 1e-8
        ratios.append((e0 * (d + 2 * ell) - 1) / a**2)
    return (4 * ratios[1] - ratios[0]) / 3


cosine_table = []
for qd in (0.3, 1.0, 4.0):
    numeric = cosine_coefficient(qd, 1.0, 0.05 / max(1.0, qd))
    formula = weight(qd, 1.0) / 2        # mean of cos^2 is 1/2
    assert abs(numeric / formula - 1) < 1e-4
    cosine_table.append((qd, numeric, formula))
# long waves with field penetration: columns of thickness d + 2 ell + h
long_wave = cosine_coefficient(0.01, 1.0, 0.05, ell=0.15)
assert abs(long_wave * 2 * 1.3**2 - 1) < 1e-3

# ---- Example parameters (rough typical values) ------------------------------
d, k_film, sigma, xi, volt = 8.0, 20.0, 0.8, 10.0, 1.0


def spectrum(q, s=sigma, c=xi):
    return np.pi * s**2 * c**2 * np.exp(-q**2 * c**2 / 4)


def spectrum_exponential(q):
    return 2 * np.pi * sigma**2 * xi**2 / (1 + q**2 * xi**2)**1.5


q_test = 2 / xi
for corr, spec, rmax in ((lambda r: np.exp(-(r/xi)**2), spectrum, 8*xi),
                         (lambda r: np.exp(-r/xi), spectrum_exponential, 40*xi)):
    transform = quad(lambda r: 2*np.pi*r*j0(q_test*r)*sigma**2*corr(r),
                     0, rmax, limit=400)[0]
    assert abs(transform / spec(q_test) - 1) < 1e-6


def film_gain(c):
    return quad(lambda q: q*spectrum(q, sigma, c)*weight(q, d)/(2*np.pi*d),
                0, 14 / c, limit=200)[0]


def short_limit(c):
    return np.sqrt(np.pi) * sigma**2 / (c * d)


gain = film_gain(xi)
column_gain = sigma**2 / d**2
area_gain = quad(lambda q: q**3 * spectrum(q) / (4*np.pi), 0, 14/xi)[0]
assert abs(area_gain / (2 * sigma**2 / xi**2) - 1) < 1e-6
assert abs(film_gain(0.5) / short_limit(0.5) - 1) < 0.01
assert abs(film_gain(400.0) / column_gain - 1) < 0.01
field_rms = np.sqrt(quad(lambda q: q*spectrum(q)*weight(q, d)**2/(2*np.pi),
                         1e-9, 14/xi, limit=200)[0])

# exponential correlation: at large cutoff each further decade adds nearly the
# same amount in the second-order formula
decade = quad(lambda u: np.exp(2*u)*spectrum_exponential(np.exp(u))
              * weight(np.exp(u), d)/(2*np.pi*d),
              np.log(100/xi), np.log(1000/xi))[0]
assert abs(decade / (sigma**2 / (d*xi) * np.log(10)) - 1) < 1e-3

# ---- Random surface in a periodic square cell -------------------------------
cell = 60.0
unit = 2 * np.pi / cell
half_plane = np.array([(i, j) for i in range(-5, 6) for j in range(-5, 6)
                       if 0 < i*i + j*j <= 25 and (i > 0 or (i == 0 and j > 0))])
kvec = unit * half_plane
kabs = np.hypot(kvec[:, 0], kvec[:, 1])
amps = 2 * np.sqrt(spectrum(kabs)) / cell
phases = rng.uniform(0, 2 * np.pi, len(kabs))


def random_surface(scale):
    def surf(p):
        arg = p @ kvec.T + phases
        s = -np.sin(arg) * amps
        return (scale * (np.cos(arg) @ amps), scale * (s @ kvec[:, 0]),
                scale * (s @ kvec[:, 1]))
    return surf


side = np.arange(30) * cell / 30
grid = np.array([(x, y) for x in side for y in side])
check = rng.uniform(0, cell, (300, 2))
basis_waves = unit * np.array([(i, j) for i in range(-13, 14)
                               for j in range(-13, 14) if i*i + j*j <= 169])

patch_sigma = np.sqrt(np.sum(amps**2) / 2)
patch_gain = np.sum(amps**2 / 2 * weight(kabs, d)) / d
patch_field_rms = np.sqrt(np.sum(amps**2 / 2 * weight(kabs, d)**2))

mean_gain, worst_misfit, peak_field = {}, 0.0, 0.0
for scale in (1.0, 0.5, 0.25):
    both = []
    for sign in (1, -1):
        surf = random_surface(sign * scale)
        e0, misfit, field = solve_film(surf, grid, check, basis_waves, d)
        assert misfit < 2e-3
        worst_misfit = max(worst_misfit, misfit)
        both.append(e0 * d - 1)
        h, hx, hy = surf(grid)
        lower = np.mean(d / (d + h))
        upper = np.mean(d / (d + h) * (1 + (hx**2 + hy**2) / 3))
        assert lower < e0 * d < upper
        if scale == 1.0:
            peak_field = max(peak_field, field.max() * d)
            if sign == 1:
                bounds = (lower - 1, e0 * d - 1, upper - 1)
        if scale == 0.25:
            ratio = np.std(field * d) / (scale * patch_field_rms)
            assert abs(ratio - 1) < 0.05     # second order still present
    mean_gain[scale] = np.mean(both)
extrapolated = (4*mean_gain[0.25]/0.25**2 - mean_gain[0.5]/0.5**2) / 3
assert abs(extrapolated / patch_gain - 1) < 2e-3
assert abs(mean_gain[1.0] / patch_gain - 1) < 0.15

# ---- Effects left out of the model ------------------------------------------
e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
n_metal = 5e28                                   # m^-3, rough, TiN-like
fermi = hbar**2 * (3*np.pi**2*n_metal)**(2/3) / (2*m0)
lam = np.sqrt(2*eps0*fermi / (3*n_metal*e**2)) * 1e9
ell = k_film * lam
screen_change = d / (d + 2*ell) - 1
screened = []
for sign in (1, -1):
    e0, misfit, _ = solve_film(random_surface(sign), grid, check,
                               basis_waves, d, ell)
    assert misfit < 2e-3
    screened.append(e0 * (d + 2*ell) - 1)
screened_gain = np.mean(screened)

t_layer, k_layer = 0.5, 10.0
layer_change = d / (d + t_layer*(k_film/k_layer - 1)) - 1

barrier, mass, k_opt, temp = 2.0, 0.2, 4.0, 358.0


def tunnel_current(s):
    """Simmons direct tunnelling, A/cm2, thickness s in nm."""
    a = 2 * s*1e-9 * np.sqrt(2*mass*m0*e) / hbar
    p = barrier - volt/2
    pre = e**2 / (2*np.pi*const.h*(s*1e-9)**2)
    return 1e-4*pre*(p*np.exp(-a*np.sqrt(p))
                     - (p+volt)*np.exp(-a*np.sqrt(p+volt)))


j_flat = tunnel_current(d)
j_rough = quad(lambda u: tunnel_current(d + sigma*u)*np.exp(-u*u/2)
               / np.sqrt(2*np.pi) / j_flat, -7, 7, limit=200)[0]
field_si = volt / (d*1e-9)
lowering = np.sqrt(e*field_si / (4*np.pi*eps0*k_opt))
richardson = 4*np.pi*e*mass*m0*const.k**2 / const.h**3
j_thermal = 1e-4*richardson*temp**2*np.exp(-(barrier-lowering)*e/(const.k*temp))
c_flat = eps0*k_film/(d*1e-9) * 100              # F/m2 -> uF/cm2

# ---- Report -----------------------------------------------------------------
print("COSINE PROFILE, d = 1: gain/amplitude^2, solved | formula")
for qd, numeric, formula in cosine_table:
    print(f"  qd = {qd:.1f}: {numeric:.6f} | {formula:.6f}")
print("EXAMPLE INPUTS")
print(f"mean thickness {d:.1f} nm, film permittivity {k_film:.0f}")
print(f"rms roughness {sigma:.1f} nm, correlation length {xi:.1f} nm")
print(f"voltage {volt:.1f} V, mean field {field_si*1e-8:.2f} MV/cm")
print("SECOND-ORDER RESULT, LARGE AREA")
print(f"flat capacitance {c_flat:.4f} uF/cm2")
print(f"rough capacitance {c_flat*(1+gain):.4f} uF/cm2")
print(f"relative gain {100*gain:.3f} %")
print(f"column estimate sigma^2/d^2 {100*column_gain:.3f} %")
print(f"short-wave estimate {100*short_limit(xi):.3f} %")
print(f"surface-area increase {100*area_gain:.3f} %")
print(f"thickness error of equal effect {d*gain:.3f} nm")
print(f"first-order rms relative field fluctuation {100*field_rms:.1f} %")
print("GAIN AGAINST CORRELATION LENGTH: gain | short-wave estimate")
for c in (5.0, 10.0, 20.0, 50.0):
    print(f"  xi = {c:.0f} nm: {100*film_gain(c):.3f} % | {100*short_limit(c):.3f} %")
print(f"exponential correlation: added per cutoff decade {100*decade:.3f} %")
print("RANDOM SURFACE, PERIODIC CELL")
print(f"cell side {cell:.0f} nm, rms height {patch_sigma:.3f} nm")
print(f"second-order gain {100*patch_gain:.4f} %")
print(f"solved gain extrapolated to small height {100*extrapolated:.4f} %")
print(f"solved gain at full height, mean of h and -h {100*mean_gain[1.0]:.4f} %")
print(f"surface +h: lower bound {100*bounds[0]:.3f} %, solved "
      f"{100*bounds[1]:.3f} %, upper bound {100*bounds[2]:.3f} %")
print(f"largest relative boundary misfit at check points {worst_misfit:.1e}")
print(f"largest field on grid, h and -h {peak_field*field_si*1e-8:.2f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"assumed metal electron density {n_metal*1e-6:.0e} cm^-3")
print(f"Thomas-Fermi length {lam:.4f} nm, times permittivity {ell:.3f} nm")
print(f"capacitance change by penetration, both metals {100*screen_change:.1f} %")
print(f"cell roughness gain with penetration {100*screened_gain:.3f} %")
print(f"layer {t_layer:.1f} nm, permittivity {k_layer:.0f}: change {100*layer_change:.1f} %")
print(f"assumed barrier {barrier:.1f} eV, tunnelling mass {mass:.1f} m0")
print(f"direct tunnelling without image force, flat film {j_flat:.1e} A/cm2")
print(f"tunnelling amplification by thin spots, large-area average {j_rough:.1e}")
print(f"thermionic emission at {temp:.0f} K {j_thermal:.1e} A/cm2")
print(f"  with optical permittivity {k_opt:.0f}, barrier lowering {lowering:.3f} eV")
print("all good")
```

Printed output:

```
COSINE PROFILE, d = 1: gain/amplitude^2, solved | formula
  qd = 0.3: 0.514910 | 0.514911
  qd = 1.0: 0.656517 | 0.656518
  qd = 4.0: 2.001342 | 2.001342
EXAMPLE INPUTS
mean thickness 8.0 nm, film permittivity 20
rms roughness 0.8 nm, correlation length 10.0 nm
voltage 1.0 V, mean field 1.25 MV/cm
SECOND-ORDER RESULT, LARGE AREA
flat capacitance 2.2135 uF/cm2
rough capacitance 2.2506 uF/cm2
relative gain 1.674 %
column estimate sigma^2/d^2 1.000 %
short-wave estimate 1.418 %
surface-area increase 1.280 %
thickness error of equal effect 0.134 nm
first-order rms relative field fluctuation 17.7 %
GAIN AGAINST CORRELATION LENGTH: gain | short-wave estimate
  xi = 5 nm: 2.931 % | 2.836 %
  xi = 10 nm: 1.674 % | 1.418 %
  xi = 20 nm: 1.198 % | 0.709 %
  xi = 50 nm: 1.034 % | 0.284 %
exponential correlation: added per cutoff decade 1.842 %
RANDOM SURFACE, PERIODIC CELL
cell side 60 nm, rms height 0.764 nm
second-order gain 1.5823 %
solved gain extrapolated to small height 1.5823 %
solved gain at full height, mean of h and -h 1.6073 %
surface +h: lower bound 0.959 %, solved 1.649 %, upper bound 1.824 %
largest relative boundary misfit at check points 4.3e-04
largest field on grid, h and -h 2.12 MV/cm
NEGLECTED EFFECTS
assumed metal electron density 5e+22 cm^-3
Thomas-Fermi length 0.0604 nm, times permittivity 1.208 nm
capacitance change by penetration, both metals -23.2 %
cell roughness gain with penetration 1.072 %
layer 0.5 nm, permittivity 10: change -5.9 %
assumed barrier 2.0 eV, tunnelling mass 0.2 m0
direct tunnelling without image force, flat film 4.6e-13 A/cm2
tunnelling amplification by thin spots, large-area average 8.5e+04
thermionic emission at 358 K 2.1e-19 A/cm2
  with optical permittivity 4, barrier lowering 0.212 eV
all good
```
